# Planar Hall response of a Weyl semimetal in a rotating field: a numerical check

```python
"""Planar Hall effect of a Weyl semimetal from the chiral anomaly.
Result under test (current along x, field B in the xy plane at angle theta;
isotropic, separate cones and no intrinsic anomalous Hall conductivity):
  rho_yx = -(rho_perp - rho_par)/2 * sin(2 theta), even in B,
  rho_perp = 1/sigma_D, rho_par = 1/(sigma_D + dsigma),
  dsigma = pairs * e^4 v^3 tau_v B^2 / (4 pi^2 hbar mu^2).
sigma_D: Drude conductivity, v: Weyl velocity, mu: Fermi energy from the node,
tau: intranode time, tau_v: decay time of a node's density deviation.
Carriers have charge -e; a node of chirality chi has H = chi hbar v sigma.k.
"""
import numpy as np
from scipy.constants import e, h, hbar, k as k_B, physical_constants

# ---------- Landau levels by finite differences (hbar = v = eB = 1) ----------
# Spin-down lives on interior nodes, spin-up on midpoints; hard walls at the ends.
# Wall states are discarded by their position.
half_width, cells = 8.0, 134
dx = 2 * half_width / cells
x_mid = -half_width + dx * (np.arange(cells) + 0.5)
x_node = -half_width + dx * np.arange(1, cells)
lower = np.zeros((cells, cells - 1))          # d/dx + x, from down to up
for j in range(cells):
    if j < cells - 1:
        lower[j, j] = 1 / dx + x_mid[j] / 2
    if j > 0:
        lower[j, j - 1] = -1 / dx + x_mid[j] / 2
inside = np.abs(np.concatenate([x_mid, x_node])) < 6.0
spin = np.concatenate([np.ones(cells), -np.ones(cells - 1)])
dk = 0.1
k_par = -5.45 + dk * np.arange(110)
level_energy, level_spin = [], []
for kz in k_par:
    ham = np.diag(kz * spin)
    ham[:cells, cells:] = lower
    ham[cells:, :cells] = lower.T
    energy, vec = np.linalg.eigh(ham)
    density = vec**2
    bulk = density[inside].sum(axis=0) > 0.5
    level_energy.append(energy[bulk])
    level_spin.append((spin @ density)[bulk])
level_energy = np.concatenate(level_energy)
level_spin = np.concatenate(level_spin)
smear = 0.25


def fermi_window(energy, level):
    return 1 / (4 * smear * np.cosh((energy - level) / (2 * smear))**2)


def net_velocity(chi, level):
    """Sum over levels of integral dk v (-df/dE); sets pumping and current."""
    return dk * np.sum(fermi_window(chi * level_energy, level) * chi * level_spin)


flow = {(chi, m): net_velocity(chi, m) for chi in (1, -1) for m in (0.5, 2.0)}
for (chi, m), value in flow.items():
    assert abs(value + chi) < 2e-3, (chi, m, value)
dos_levels = dk * np.sum(fermi_window(level_energy, 2.0)) / (2 * np.pi)**2
dos_smooth = (2.0**2 + np.pi**2 * smear**2 / 3) / (2 * np.pi**2)
# remaining difference: grid error and the finite-field correction
assert abs(dos_levels / dos_smooth - 1) < 0.015

# ---------- kinetic equation on the Fermi surface (hbar = v = mu = e = 1) ----
cosine, weight = np.polynomial.legendre.leggauss(200)


def kinetic(b, t_intra, t_inter):
    """Longitudinal conductivity and transverse resistivity of one node pair.

    Assumes isotropic scattering with fixed relaxation times; the terms of
    order b^2 depend on this choice.
    """
    s_par = s_xx = s_yx = 0.0
    sine = np.sqrt(1 - cosine**2)
    for chi in (1, -1):
        k = (1 + np.sqrt(1 - 2 * chi * b * cosine)) / 2
        curvature = -chi / (2 * k**2)              # radial Berry curvature
        v_rad = 1 - chi * b * cosine / (2 * k**2)  # includes orbital moment
        v_z = cosine * v_rad + sine**2 * chi * b / (2 * k**2)
        v_perp = sine * (1 - chi * b * cosine / k**2)
        measure = 1 + b * curvature * cosine
        shell = weight * 2 * np.pi * k**2 / v_rad / (2 * np.pi)**3
        dos = np.sum(shell * measure)
        u = (v_z + b * v_rad * curvature) / measure
        mean = np.sum(shell * measure * u) / dos
        s_par += t_intra * np.sum(shell * measure * (u - mean)**2)
        s_par += t_inter * dos * mean**2
        turn = t_intra * b * v_perp / (k * sine * measure)
        part = shell * v_perp**2 / measure * t_intra / 2 / (1 + turn**2)
        s_xx += np.sum(part)
        s_yx += np.sum(part * turn)
        s_yx += np.sum(weight * k**3 * curvature * cosine) / (2 * np.pi)**2
    return s_par, s_xx / (s_xx**2 + s_yx**2)


def deviations(b, t_intra, t_inter):
    """Relative departures from sigma_D + dsigma and from 1/sigma_D."""
    drude = t_intra / (3 * np.pi**2)
    s_par, r_perp = kinetic(b, t_intra, t_inter)
    simple = drude + t_inter * b**2 / (4 * np.pi**2)
    return (s_par - simple) / drude, r_perp * drude - 1


# ---------- worked example, SI units inside ----------------------------------
pairs, velocity, mu = 2, 3.0e5, 0.040 * e
tau, tau_v, field, temperature = 0.1e-12, 4.0e-12, 2.0, 10.0
thickness, width, current = 1.0e-4, 1.0e-3, 1.0e-3
nodes = 2 * pairs
k_fermi = mu / (hbar * velocity)
carrier_density = nodes * k_fermi**3 / (6 * np.pi**2)
dos_node = mu**2 / (2 * np.pi**2 * hbar**3 * velocity**3)
sigma_d = nodes * e**2 * dos_node * velocity**2 * tau / 3
mobility = e * velocity**2 * tau / mu
assert abs(carrier_density * e * mobility / sigma_d - 1) < 1e-10
pump = e**2 / h**2
unit = 1e-9 * e                                 # imbalance measured in neV


def anomaly_sigma(b_field):
    return (pairs * e**4 * velocity**3 * tau_v * b_field**2
            / (4 * np.pi**2 * hbar * mu**2))


def delta_rho(b_field):
    return 1 / sigma_d - 1 / (sigma_d + anomaly_sigma(b_field))


def measure_bar(b_vec):
    """Solve for E, drift current and imbalance at unit current along x."""
    bx, by, bz = b_vec
    cross = np.array([[0, bz, -by], [-bz, 0, bx], [by, -bx, 0]])
    mat, rhs = np.zeros((7, 7)), np.zeros(7)
    mat[:3, :3] = -sigma_d * np.eye(3)
    mat[:3, 3:6] = np.eye(3) + mobility * cross
    mat[3:6, 3:6] = np.eye(3)
    mat[3:6, 6] = nodes * pump * unit * b_vec
    mat[6, :3] = -pump * tau_v / (dos_node * unit) * b_vec
    mat[6, 6] = 1
    rhs[3] = 1
    answer = np.linalg.solve(mat, rhs)
    return answer[:3], answer[6]


def b_vector(theta, size, tilt=0.0):
    return size * np.array([np.cos(theta) * np.cos(tilt),
                            np.sin(theta) * np.cos(tilt), np.sin(tilt)])


angles = 2 * np.pi * np.arange(24) / 24
amplitude = delta_rho(field) / 2
hall = []
for theta in angles:
    plus = measure_bar(b_vector(theta, field))[0]
    minus = measure_bar(-b_vector(theta, field))[0]
    hall.append(plus[1])
    assert abs(plus[1] + amplitude * np.sin(2 * theta)) < 1e-9 / sigma_d
    assert abs(plus[0] - 1 / sigma_d
               + 2 * amplitude * np.cos(theta)**2) < 1e-9 / sigma_d
    assert abs(plus[1] - minus[1]) < 1e-9 / sigma_d
    assert abs(plus[2] + minus[2]) < 1e-9 / sigma_d
harmonics = np.abs(np.fft.rfft(hall)) / 12
assert np.delete(harmonics, 2).max() < 1e-8 * harmonics[2]

# Field tilted out of the plane: ordinary Hall part is odd, planar part even.
tilt = np.radians(1.0)
tilted = b_vector(np.pi / 4, field, tilt)
up, down = measure_bar(tilted)[0][1], measure_bar(-tilted)[0][1]
even_part, odd_part = (up + down) / 2, (up - down) / 2
assert abs(even_part + amplitude * np.cos(tilt)**2) < 1e-9 / sigma_d
assert abs(odd_part) > 1e-3 / sigma_d

# Drift plus anomaly against the kinetic equation.
b_small = e * hbar * velocity**2 * field / mu**2
t1, t2 = tau * mu / hbar, tau_v * mu / hbar
ratio_quarter = deviations(0.02, t1, t2)[0] / deviations(0.01, t1, t2)[0]
assert 3.9 < ratio_quarter < 4.1
dev_par, dev_perp = deviations(b_small, t1, t2)
assert abs(dev_par) < b_small**2 and abs(dev_perp) < 2 * b_small**2
relative = anomaly_sigma(field) / sigma_d
assert abs(relative / (0.75 * tau_v / tau * b_small**2) - 1) < 1e-10
s_kin, r_kin = kinetic(b_small, t1, t2)
amp_kinetic = (r_kin - 1 / s_kin) * t1 / (3 * np.pi**2) / (2 * sigma_d)

# Velocity anisotropy at fixed geometric mean; slow axis normal to the plane.
aniso = 4.0
v_fast, v_slow = aniso**(1 / 3), aniso**(-2 / 3)
slope = np.sqrt(v_fast**2 * (1 - cosine**2) + v_slow**2 * cosine**2)
shell_a = weight * 2 * np.pi / slope**3 / (2 * np.pi)**3
dos_ratio = np.sum(shell_a) * 2 * np.pi**2
drude_ratio = 3 * 2 * np.pi**2 * np.sum(
    shell_a * v_fast**4 * (1 - cosine**2) / (2 * slope**2))
assert abs(dos_ratio - 1) < 1e-8
assert abs(drude_ratio - aniso**(2 / 3)) < 1e-8
sig_a = sigma_d * drude_ratio
amp_aniso = (1 / sig_a - 1 / (sig_a + anomaly_sigma(field))) / 2

current_density = current / (width * thickness)
imbalance = abs(measure_bar(b_vector(0, field))[1]) * current_density
landau = np.sqrt(2 * e * hbar * velocity**2 * field)
turning = mobility * field
bohr = physical_constants["Bohr magneton"][0]
g_factor = 20.0
to_mohm_cm = 1e5


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


print("Inputs (illustrative values, not a description of Na3Bi)")
show("Weyl pairs", pairs)
show("velocity", velocity, "m/s")
show("Fermi energy", mu / e * 1e3, "meV")
show("intranode time", tau * 1e12, "ps")
show("internode time", tau_v * 1e12, "ps")
show("field", field, "T")
show("temperature", temperature, "K")
print("Tests in dimensionless units")
for (chi, m), value in flow.items():
    print(f"net velocity, chi={chi:+d}, level {m}: {value:.5f}")
show("Landau DOS / smooth DOS", dos_levels / dos_smooth, digits=5)
show("kinetic deviation ratio, b doubled", ratio_quarter)
show("largest other harmonic / second",
     np.delete(harmonics, 2).max() / harmonics[2], digits=2)
print("Results")
show("Fermi wavevector", k_fermi * 1e-9, "1/nm")
show("carrier density", carrier_density * 1e-6, "cm^-3")
show("DOS per node", dos_node * e * 1e-6, "1/(eV cm^3)")
show("mobility", mobility * 1e4, "cm2/Vs")
show("Drude conductivity", sigma_d / 100, "S/cm")
show("anomaly conductivity", anomaly_sigma(field) / 100, "S/cm")
show("anomaly / Drude", relative)
show("rho_perp", to_mohm_cm / sigma_d, "mOhm cm")
show("rho_par", to_mohm_cm / (sigma_d + anomaly_sigma(field)), "mOhm cm")
for degree in (0, 30, 45, 90, 135):
    ef = measure_bar(b_vector(np.radians(degree), field))[0] * to_mohm_cm
    print(f"theta {degree} deg: rho_xx {ef[0]:.4f}, "
          f"rho_yx {ef[1] + 0.0:.4f} mOhm cm")
for size in (0.5, 1.0, 2.0):
    show(f"amplitude at {size} T", delta_rho(size) / 2 * to_mohm_cm, "mOhm cm")
show("bar thickness", thickness * 1e6, "um")
show("bar width", width * 1e3, "mm")
show("bar current", current * 1e3, "mA")
show("planar Hall voltage size, 45 deg", amplitude * current / thickness * 1e6, "uV")
print("Neglected effects")
show("b", b_small)
show("b squared", b_small**2)
show("kinetic shift of sigma_par / sigma_D", dev_par, digits=3)
show("kinetic shift of rho_perp / rho_D", dev_perp, digits=3)
show("amplitude, kinetic / simple", amp_kinetic / amplitude)
show("velocity anisotropy tried", aniso)
show("its amplitude, same tau", amp_aniso * to_mohm_cm, "mOhm cm")
show("thermal DOS correction", np.pi**2 / 3 * (k_B * temperature / mu)**2, digits=2)
show("first Landau energy", landau / e * 1e3, "meV")
show("quantum-limit field at fixed mu", mu**2 / (2 * e * hbar * velocity**2), "T")
show("mobility times field", turning)
show("Landau oscillation damping", np.exp(-np.pi / turning), digits=2)
show("Zeeman energy for assumed g=20", g_factor * bohr * field / e * 1e3, "meV", 3)
show("1 deg tilt, odd rho_yx", odd_part * to_mohm_cm, "mOhm cm")
show("1 deg tilt, even rho_yx", even_part * to_mohm_cm, "mOhm cm")
show("internode diffusion length", velocity * np.sqrt(tau * tau_v / 3) * 1e9, "nm")
show("node imbalance", imbalance, "neV")
show("thermal energy", k_B * temperature / e * 1e3, "meV")
print("success")
```

It prints:

```
Inputs (illustrative values, not a description of Na3Bi)
Weyl pairs: 2
velocity: 3e+05 m/s
Fermi energy: 40 meV
intranode time: 0.1 ps
internode time: 4 ps
field: 2 T
temperature: 10 K
Tests in dimensionless units
net velocity, chi=+1, level 0.5: -1.00000
net velocity, chi=+1, level 2.0: -1.00000
net velocity, chi=-1, level 0.5: 1.00000
net velocity, chi=-1, level 2.0: 1.00000
Landau DOS / smooth DOS: 1.0017
kinetic deviation ratio, b doubled: 3.994
largest other harmonic / second: 2.4e-16
Results
Fermi wavevector: 0.2026 1/nm
carrier density: 5.615e+17 cm^-3
DOS per node: 1.053e+19 1/(eV cm^3)
mobility: 2250 cm2/Vs
Drude conductivity: 202.4 S/cm
anomaly conductivity: 33.29 S/cm
anomaly / Drude: 0.1645
rho_perp: 4.941 mOhm cm
rho_par: 4.243 mOhm cm
theta 0 deg: rho_xx 4.2427, rho_yx 0.0000 mOhm cm
theta 30 deg: rho_xx 4.4172, rho_yx -0.3022 mOhm cm
theta 45 deg: rho_xx 4.5916, rho_yx -0.3490 mOhm cm
theta 90 deg: rho_xx 4.9406, rho_yx -0.0000 mOhm cm
theta 135 deg: rho_xx 4.5916, rho_yx 0.3490 mOhm cm
amplitude at 0.5 T: 0.02514 mOhm cm
amplitude at 1.0 T: 0.09758 mOhm cm
amplitude at 2.0 T: 0.349 mOhm cm
bar thickness: 100 um
bar width: 1 mm
bar current: 1 mA
planar Hall voltage size, 45 deg: 34.9 uV
Neglected effects
b: 0.07405
b squared: 0.005483
kinetic shift of sigma_par / sigma_D: -0.00294
kinetic shift of rho_perp / rho_D: -0.0022
amplitude, kinetic / simple: 0.969
velocity anisotropy tried: 4
its amplitude, same tau: 0.06008 mOhm cm
thermal DOS correction: 0.0015
first Landau energy: 15.39 meV
quantum-limit field at fixed mu: 13.5 T
mobility times field: 0.45
Landau oscillation damping: 0.00093
Zeeman energy for assumed g=20: 2.32 meV
1 deg tilt, odd rho_yx: -0.0388 mOhm cm
1 deg tilt, even rho_yx: -0.3488 mOhm cm
internode diffusion length: 109.5 nm
node imbalance: 18.85 neV
thermal energy: 0.8617 meV
success
```
